# Ferroelectric order in a monolayer and the limits of Mermin-Wagner

**Q:** A monolayer cannot be ferroelectric at finite temperature. It is two-dimensional, and the Mermin-Wagner theorem forbids long-range order in two dimensions. What people see must be slow relaxation or small samples.

**A:** Which symmetry does the ferroelectric state break?

**Q:** The polarisation picks a direction. Before it did, all directions were equivalent.

**A:** That is true of a dipole free to rotate, so let us prove the theorem there, with neighbour forces only, and watch where the freedom is used. Put planar rotors on a periodic square lattice of $N$ sites, with angles $\theta_j$ and

$$H=-J\sum_{\langle ij\rangle}\cos(\theta_i-\theta_j)-h\sum_j\cos\theta_j-D\sum_j\cos^2\theta_j .$$

Here $J>0$ couples nearest neighbours, $h>0$ is a small aligning field, and $D\ge0$ is a crystal anisotropy favouring $\theta=0$ and $\pi$. The order parameter is $m=\langle\cos\theta_j\rangle\ge0$. Write $\partial_j=\partial/\partial\theta_j$ and define

$$A_q=\sum_j e^{-iq\cdot r_j}\sin\theta_j,\qquad B_q=\sum_j e^{-iq\cdot r_j}\,\partial_jH .$$

Since $(\partial_jH)e^{-H/kT}=-kT\,\partial_je^{-H/kT}$ and everything is periodic in the angles, integration by parts gives $\langle f\,\partial_jH\rangle=kT\langle\partial_jf\rangle$. With $f=\sin\theta_k$, only $k=j$ survives:

$$\langle A_q^*B_q\rangle=kT\sum_j\langle\cos\theta_j\rangle=NkTm .$$

With $f=\partial_kH$ we get

$$\langle|B_q|^2\rangle=kT\sum_{jk}e^{iq\cdot(r_j-r_k)}\langle\partial_j\partial_kH\rangle .$$

The field contributes $h\cos\theta_j$ to the second derivative, hence $Nhm$. The anisotropy contributes $2D\cos2\theta_j\le2D$. A bond contributes $J\cos(\theta_j-\theta_k)$ at each end and minus that in each cross term, hence $J\cos(\theta_j-\theta_k)\,[2-2\cos q\cdot(r_j-r_k)]$. Replacing the cosine of the angle difference by its upper limit 1,

$$\langle|B_q|^2\rangle\le NkT\,[hm+2D+J\varepsilon_q],\qquad \varepsilon_q=4-2\cos q_x-2\cos q_y .$$

The Cauchy-Schwarz inequality says $\langle|A_q|^2\rangle\langle|B_q|^2\rangle\ge|\langle A_q^*B_q\rangle|^2$. Also $\sum_q|A_q|^2=N\sum_j\sin^2\theta_j\le N^2$. Summing over $q$ and dividing by $N^2$,

$$1\ \ge\ kT\,m^2\int\!\frac{d^2q}{(2\pi)^2}\,\frac{1}{hm+2D+J\varepsilon_q}.\tag{1}$$

**Q:** And for $D=0$ the integral diverges as $h\to0$, because $\varepsilon_q\approx q^2$ at small $q$. So $m$ must vanish. That is my point.

**A:** For $D=0$, yes. The rate is instructive. Since $m\le1$, replace $hm$ by $h$ and set $\delta=h/J$. The $q_y$ integral is elementary, $\int\frac{dq_y}{2\pi}\frac1{g+2-2\cos q_y}=\frac1{\sqrt{g(g+4)}}$, with $g=\delta+4\sin^2(q_x/2)$. Put $s=\sin(q_x/2)$ and drop $\delta$ beside 4. What remains is

$$I(\delta)\simeq\frac1{2\pi}\int_0^1\frac{ds}{\sqrt{s^2+\delta/4}\,\sqrt{1-s^4}} .$$

Replacing the second root by 1 gives $\ln(4/\sqrt\delta)$ for the integral. The correction is $\int_0^1\frac{ds}{s}\left[(1-s^4)^{-1/2}-1\right]=\frac12\ln2$, so

$$I(\delta)\simeq\frac{1}{4\pi}\ln\frac{32}{\delta},\qquad m\le\sqrt{\frac{J}{kT\,I(\delta)}} .$$

Take $J=25$ meV and 300 K, where $kT=25.85$ meV. At $h/J=10^{-10}$ we have $I=26.5/4\pi=2.11$ and $m\le\sqrt{0.967/2.11}=0.68$. At $10^{-50}$ the bound is 0.32, and at $10^{-200}$ it is 0.16. These are upper bounds, not values of $m$. They go to zero as $h\to0$, but only as the inverse square root of a logarithm. That slow rate belongs to the bound. Here $kT/J=1.03$ lies above the Kosterlitz-Thouless temperature of this model, about $0.89J/k$ (a quoted value), so correlations are short-ranged and the true $m$ vanishes linearly in $h$.

**Q:** Now put the crystal back.

**A:** With $D>0$ the denominator in (1) never falls below $2D$. The integral stays finite at $h=0$, and the divergence that forced $m$ to zero is gone. For $D=1$ meV and the same $J$ and $T$, (1) gives $m\le1.43$, which is no restriction. It is no proof of order either, and whether so weak an anisotropy orders the rotors at 300 K is not settled here. The physical reason is that turning all dipoles together costs nothing for $D=0$, so slow twists are nearly free. A crystal that prefers certain directions charges for every such twist.

**Q:** So discrete directions guarantee order?

**A:** No. A theorem that does not apply proves nothing either way. Consider a chain of spins $s_j=\pm1$ with energy $-J\sum_js_js_{j+1}$. Its symmetry is discrete. The bond products $s_js_{j+1}$ are independent, each with mean $\tanh(J/kT)$, so $\langle s_0s_r\rangle=\tanh^r(J/kT)$. This tends to zero with distance at any $T>0$. Order in the plane needs its own proof.

**Q:** Then give me one that does not rest on a famous exact solution.

**A:** Take a square lattice, one spin $s=\pm1$ per cell for polarisation up or down, and $H=-J\sum_{\langle ij\rangle}s_is_j$. Fix all spins outside a large block to plus. If the influence of that boundary at the centre survives however large the block, there is spontaneous order.

Suppose the central spin is minus. It belongs to a cluster of minus cells joined through edges. Call "outside" everything not in the cluster that connects to the surroundings through edges or corners. The line between the outside and the rest is a closed contour of some length $\ell$, in cell edges. Just within it lie cluster cells, which are minus. Just beyond it the cells are plus, or they would belong to the cluster.

Now reverse every spin within the contour. Energies of pairs on the same side are unchanged, and each of the $\ell$ bonds across it goes from $+J$ to $-J$. The energy drops by $\tau\ell$ with $\tau=2J$. For a given contour different configurations go to different configurations, so the total weight of those containing it is at most $e^{-\tau\ell/kT}$ times the partition function.

**Q:** But there are many contours.

**A:** Count them. Go right from the central cell until you meet a vertical edge of the contour, after $n$ further cells. The contour is then at least $n+1$ cells wide, so it has at least $2(n+1)$ horizontal edges and two vertical ones. Hence $n$ runs from 0 to $\ell/2-2$ at most, which is $\ell/2-1$ positions. Starting from that edge, each next edge has at most three continuations, and the last is fixed by closure. There are thus at most $(\ell/2-1)\,3^{\ell-2}$ contours. The true numbers for $\ell=4,6,8,10$ are 1, 4, 22 and 124, far below the bounds 9, 162, 2187 and 26 244.

With $\ell=2k$ and $u=e^{-2\tau/kT}$, the probability of a minus spin at the centre obeys

$$P_-\le\sum_{k\ge2}(k-1)\,9^{k-1}u^k=u\sum_{j\ge1}j\,(9u)^j=\frac{9u^2}{(1-9u)^2}.\tag{2}$$

The size of the block has dropped out. The right side is below $\frac12$ when $3u/(1-9u)<1/\sqrt2$, that is, $u<1/(9+3\sqrt2)$, or

$$kT<\frac{2\tau}{\ln(9+3\sqrt2)}=0.774\,\tau .\tag{3}$$

Below this temperature the mean central spin, $1-2P_-$, is positive for plus surroundings and, by symmetry, negative for minus surroundings. There are two phases, and the symmetry between up and down is broken.

**Q:** How good is the bound in numbers?

**A:** For $J=25$ meV, $\tau=50$ meV and (3) gives $0.774\times50=38.7$ meV, or 449 K. At 300 K, $u=e^{-100/25.85}=0.021$, and (2) gives $P_-\le0.006$.

The exact solution, which I quote without deriving it and do not need for the proof, gives

$$\sinh\frac{2J}{kT_c}=1,\qquad M=\Big[1-\sinh^{-4}\frac{2J}{kT}\Big]^{1/8}\quad(T<T_c).$$

So $kT_c=2.269J$, or 658 K here, and $M=0.99905$ at 300 K. Summing all states of a $9\times9$ block with plus surroundings gives the same central magnetisation to the digits shown. At the high temperature $J/kT=0.3$ the influence of the boundary fades instead: the central value falls from 0.39 in a $5\times5$ block to 0.14 in a $9\times9$ block.

**Q:** I have a better objection. Electric dipoles interact at long range. Your Ising model has neighbours only.

**A:** That objection has force. Let the dipoles $p$ stand perpendicular to the layer. Two parallel ones side by side repel, with energy $As_is_j/r^3$, where $r$ is in cells and $A=p^2/(4\pi\varepsilon_0a^3)$ for cell edge $a$. Take $a=0.40$ nm and $p=0.010$ e nm, so $A=2.25$ meV. That is small beside $J$, but the sum over distance matters.

Divide the free-standing layer into up and down stripes, $w$ cells wide. Two columns $n$ cells apart interact, per cell of length, with approximately $A\int dy\,(n^2+y^2)^{-3/2}=2A/n^2$. Let $t(x)$ be the triangular wave of period 2 that rises from 0 to 1 and falls back. A fraction $t(n/w)$ of the column pairs at distance $n$ is antiparallel, and each such pair gains $2\times2A/n^2$. Relative to the uniform state, the energy per cell is

$$E(w)=\frac{2J}{w}-4A\sum_{n\ge1}\frac{t(n/w)}{n^2}.$$

For $w\gg1$, the terms up to $n=w$ give $(\ln w+\gamma)/w$, with Euler's constant $\gamma=0.577$. The rest is $\frac1w\int_1^\infty t(x)\,x^{-2}dx$. Integrating by parts, this integral is

$$1-\ln\tfrac21+\ln\tfrac32-\ln\tfrac43+\dots=1-\ln\tfrac\pi2 ,$$

by Wallis's product. Therefore

$$E(w)=\frac{2J}{w}-\frac{4A}{w}\Big[\ln\frac{2w}{\pi}+\gamma+1\Big].$$

Setting $dE/dw=0$ gives $2J=4A[\ln(2w/\pi)+\gamma]$, so

$$w^*=\frac\pi2\,e^{J/2A-\gamma},\qquad E(w^*)=-\frac{4A}{w^*}<0 .$$

**Q:** Negative for any $J$? Then the uniform state loses after all.

**A:** In a free-standing layer of perpendicular dipoles, at $T=0$ and for $w^*\gg1$, it does. The wall costs a fixed amount per length, while the dipole gain grows as a logarithm of the stripe width. So the unqualified claim that discreteness saves uniform ferroelectricity is too strong. But the culprit is the stray field, not Mermin-Wagner.

In our example $J/2A=5.56$ and $w^*=228$ cells. Direct minimisation with the discrete columns gives 225 cells, or 90 nm. The minimum is very flat, and cutting the sum at $n=50\,000$, as in the output below, moves it to 226. The stripes win by only 0.04 meV per cell. A checkerboard of square domains gains less, about 0.03 meV per cell at its best size. Other patterns are not compared here. A flake much smaller than the stripe width has no room for stripes: at $T=0$ one central wall first lowers the energy of a long ribbon at a width of 212 cells, and of a square flake at an edge of roughly 375 cells.

**Q:** A ferroelectric device has electrodes. Does a metal underneath cure it?

**A:** One electrode does not. The image of a perpendicular dipole is parallel to it. For a metal at distance $d$, in cells, the pair energy in units of $A$ becomes

$$\frac1{r^3}+\frac{r^2-8d^2}{(r^2+4d^2)^{5/2}}\ \longrightarrow\ \frac2{r^3}\qquad(r\gg d),$$

so the distant repulsion doubles.

Two short-circuited electrodes, at $z=0$ and $z=2d$ with the layer midway, behave differently. The potential of a unit charge must vanish on both, so expand it in $\sin kz$ with $k=n\pi/2d$. Using $\delta(z-z')=\frac1d\sum_n\sin kz\,\sin kz'$ and $(-\nabla_\parallel^2+k^2)K_0(kr)=2\pi\delta^2(r)$, with $K_0$ the modified Bessel function, we find

$$G=\frac2d\sum_n\sin kz\,\sin kz'\,K_0(kr).$$

A dipole is a pair of opposite charges displaced along $z$, so the dipole interaction is $V=\partial_z\partial_{z'}G$ at $z=z'=d$. This brings down $k^2\cos^2(n\pi/2)$, which is zero for odd $n$ and $k^2$ for $n=2m$:

$$V(r)=\frac2d\sum_{m\ge1}\Big(\frac{m\pi}{d}\Big)^2K_0\Big(\frac{m\pi r}{d}\Big)>0 .$$

It decays as $e^{-\pi r/d}$, apart from a power of $r$. The repulsion is now short-ranged. A dipole's energy with its own images is the same for up and down and drops out.

**Q:** Short-ranged but still opposed to order. Does your contour proof survive?

**A:** It needs one more count. Reversing the inside of a contour still gains $2J\ell$, but the repulsion between cells on opposite sides can rise by up to $2AV$ per pair. How many pairs are there?

Fix a displacement $(x,y)$ from an inside cell to an outside cell. Join them by $|x|$ horizontal steps and then $|y|$ vertical ones. The path must leave through the contour. A given vertical edge is crossed by at most $|x|$ such paths, and half of the $\ell_v$ vertical edges face the right way. The same holds for the $\ell_h$ horizontal edges. So there are at most $\frac12(|x|\ell_v+|y|\ell_h)$ pairs. Weight by $V$ and sum over all displacements. By the symmetry of the square lattice both sums are equal, and the total is at most

$$\tfrac12(\ell_v+\ell_h)\sum_{x,y}|x|V=\ell\,G_w,\qquad G_w=\sum_{x\ge1}\sum_y x\,V(x,y).$$

This $G_w$ is what a straight wall has per edge, since $x$ pairs in each row straddle it at separation $x$. No contour does worse per edge. A $16\times16$ square reaches 0.975 of this limit. Steps (2) and (3) therefore hold as they stand, with

$$\tau=2J-2AG_w .\tag{4}$$

**Q:** Put the electrodes somewhere and give me the temperature.

**A:** Let them be ideal metals 1 nm from the layer on each side, with vacuum between, so $d=2.5$ cells. Then $G_w=2.745$ and

$$\tau=50-2\times2.25\times2.745=37.65\ \text{meV}.$$

Equation (3) proves order below 338 K. At 300 K, (2) gives $P_-\le0.102$, so $M\ge0.79$. That is a guaranteed minimum, not the magnetisation. In a $4\times4$ block with plus surroundings and the screened dipole forces included, summing all states gives $P_-=0.0017$ for an interior cell.

With $J$, $p$ and $a$ held fixed and the electrodes moved to 2 nm, $\tau$ falls to 31.5 meV and the proved range ends at 283 K. At 300 K the proof is then silent. It does not say that order is lost.

**Q:** What does this say about a real monolayer?

**A:** The numbers are round model parameters in the rough regime of monolayer $\alpha$-In$_2$Se$_3$, which has an out-of-plane polarisation with two senses. The coupling $J$ is chosen, so 658 K is not a prediction for that material. Several assumptions deserve a size.

- The crystal is triangular, not square. With the same $J$, dipole forces left out and six neighbours instead of four, $M$ in a $9\times9$ block at 300 K rises from 0.99905 to 0.99998.
- In the uniform state with electrodes at 1 nm, the dipole field on a cell is 15% of the coupling field and opposes it. In mean field the transition temperature would drop by that fraction.
- The dipoles are points, but the layer is about 0.7 nm thick, more than one cell edge. Replacing each dipole by two opposite charges 0.68 nm apart, with the same $p$, lowers $G_w$ from 2.745 to 1.28. The proved range rises from 338 K to 397 K with electrodes at 1 nm and from 283 K to 344 K at 2 nm, and the free-standing stripe width grows from 225 to about 480 cells.
- Quantum tunnelling could mix up and down. For one selenium atom of 79 u crossing a rough 100 meV quartic barrier over 0.1 nm, the action is $41\hbar$ and the level splitting about $4\times10^{-16}$ meV, negligible beside $J$.
- The two-state picture is less secure. That barrier is only $3.9\,kT$. Let the displacement $\xi$ run from $-1$ to 1 in the well $V_0(1-\xi^2)^2$, whose steepest slope is $8V_0/(3\sqrt3)=154$ meV. Four aligned neighbours tilt it by $4J=100$ meV. With this coupling, $-J\xi\xi'$, a reversed cell keeps a barrier of only 20 meV, less than $kT$. Six neighbours tilt the well by 150 meV and leave 0.4 meV. If the coupling is $\frac J2(\xi-\xi')^2$ instead, so that $V_0$ is the barrier for switching the whole layer, the barrier just vanishes already for four fixed neighbours. For these parameters a single reversed cell is not a well-defined state at 300 K, so intermediate displacements matter and the two-state temperatures cannot be carried over quantitatively. On the square lattice without dipole forces, order survives at 300 K for both couplings, but with $\frac J2(\xi-\xi')^2$ it is lost between 449 and 550 K instead of at 658 K.

Real devices also depart from the ideal electrodes. Graphene screens imperfectly, and spacers are dielectrics, not vacuum. I have not calculated either effect. The change from 338 K to 283 K shows how sensitive the guarantee is to electrode distance alone. If one electrode is missing, the guarantee is lost altogether.

**Q:** Then my original sentence should be replaced by what?

**A:** By two questions. First, does the crystal leave a continuous set of equivalent polarisation directions? If not, Mermin-Wagner does not apply. If it does, the theorem still needs short-range forces. A coupling that falls as $1/r^3$ adds a term proportional to $|q|$ to the denominator of (1), the integral converges, and the bound no longer forces $m$ to zero. Second, what does a domain wall cost once the electrostatics is included? In the two-state model with a screened stray field, a positive $\tau$ in (4) is enough for order at some finite temperature. Without screening, a large enough layer of perpendicular dipoles at $T=0$ prefers domains such as stripes to the uniform state, and you should look for domains before blaming the dimension. The numerical output below lists the main values used here.

## Calculated quantities

```
coupling J = 25.0 meV
cell edge a = 0.40 nm
cell dipole p = 0.010 e nm
sheet dipole density = 10.0 pC/m
temperature = 300 K, kT = 25.85 meV
K = J/kT = 0.9670
-- freely rotating dipoles, same J and T
upper bound on m at h/J = 1e-10: 0.677
upper bound on m at h/J = 1e-50: 0.320
upper bound on m at h/J = 1e-200: 0.162
anisotropy D = 1.0 meV: bound 1.43 (no limit)
-- Ising model without dipole forces
contours of length 4: 1, bound 9
contours of length 6: 4, bound 162
contours of length 8: 22, bound 2187
contours of length 10: 124, bound 26244
order proved below 449 K
bound on P(minus) at T = 0.00596
exact kTc/J = 2.2692, Tc = 658 K
kTc/J from strips 7 and 8 wide = 2.2736
M at T, exact formula = 0.999047
M at T, 9 x 9 block = 0.999047
M at T, triangular lattice, same J = 0.999982
K = 0.3, centre spin: 5 x 5 0.388, 9 x 9 0.137
-- dipole forces between two electrodes
neighbour dipole energy A = 2.250 meV
wall sum at d = 1.0 nm: 2.745
wall cost tau at d = 1.0 nm: 37.65 meV per edge
order proved below 338 K
bound on P(minus) at T = 0.1017
lower bound on M at T = 0.797
P(minus) in 4 x 4 block = 0.001679
16 x 16 square, repulsion / straight-wall limit = 0.975
dipole field / coupling field = 0.148
wall cost tau at d = 2.0 nm: 31.49 meV per edge
order proved there below 283 K
-- no electrodes, T = 0
stripe width, direct = 226 cells
stripe width, direct = 90 nm
stripe width, formula = 228 cells
stripe minus uniform energy = -0.0398 meV per cell
-- two-state picture
barrier = 100 meV, half path = 0.05 nm
atomic mass = 79 u, barrier/kT = 3.87
tunnelling action = 41.0 hbar
well quantum = 13.01 meV, splitting = 3.6e-16 meV
```
